# Solid-Angle Averaging of a Direction-Dependent Displacement Threshold

## The result

Let $E(\mathbf n)$ be the displacement threshold of a lattice atom: the smallest kinetic energy which, given to the atom along the unit vector $\mathbf n$, leaves a stable vacancy–interstitial pair. If all recoil directions are equally likely, its mean is

$$M=\frac1{4\pi}\int E(\mathbf n)\,d\Omega .$$

Take the smooth cubic model

$$E=E_0+A_4K_4+A_6K_6,$$
$$K_4=x^4+y^4+z^4-\tfrac35,\qquad K_6=x^2y^2z^2+\tfrac1{22}K_4-\tfrac1{105},$$

where $x,y,z$ are the components of $\mathbf n$ along the cube axes. Its mean is $M=E_0$. An unweighted average over equal steps of polar angle $\theta$ and azimuth $\phi$ about a polar axis $\mathbf a$ gives instead

$$U(\mathbf a)=E_0+\tfrac{9}{64}A_4K_4(\mathbf a)+\tfrac{25}{256}A_6K_6(\mathbf a).\tag{1}$$

Refining the grid does not remove the difference. The cure is to weight each direction by the area of the sphere it represents. For rings at $\theta_i$, each with $m$ equally spaced azimuths,

$$\bar E=\sum_i\frac{w_i}{m}\sum_jE(\theta_i,\phi_j),\qquad w_i=\tfrac12(\cos\theta_i^{-}-\cos\theta_i^{+}),\tag{2}$$

where $\theta_i^\mp$ are the lower and upper edges of the band around ring $i$.

## What the naive grid measures

The area element is $d\Omega=\sin\theta\,d\theta\,d\phi$. An isotropic average has density $1/(4\pi)$ per unit solid angle. A uniform grid has density $1/(2\pi^2)$ per $d\theta\,d\phi$, hence $1/(2\pi^2\sin\theta)$ per unit solid angle. The ratio of the two is

$$\frac{1/(2\pi^2\sin\theta)}{1/(4\pi)}=\frac{2}{\pi\sin\theta}.$$

Directions near the poles count too much and those near the equator too little. More grid points reproduce this wrong density more finely. Random directions drawn uniformly in $\theta$ have the same density and the same expected bias.

### The correct mean of the model

Extend the two angular functions to homogeneous polynomials, with $r^2=x^2+y^2+z^2$:

$$H_4=x^4+y^4+z^4-\tfrac35r^4,\qquad H_6=x^2y^2z^2+\tfrac1{22}r^2H_4-\tfrac1{105}r^6.$$

Since $\nabla^2r^k=k(k+1)r^{k-2}$,

$$\nabla^2H_4=12r^2-\tfrac35\,20r^2=0 .$$

For $H_6$, the first term gives

$$\nabla^2(x^2y^2z^2)=2(x^2y^2+y^2z^2+z^2x^2)=r^4-(x^4+y^4+z^4)=\tfrac25r^4-H_4 .$$

For the second, Euler's relation $\mathbf r\cdot\nabla H_4=4H_4$ gives

$$\nabla^2(r^2H_4)=6H_4+4\,\mathbf r\cdot\nabla H_4+r^2\nabla^2H_4=22H_4 .$$

The third contributes $-42r^4/105=-\tfrac25r^4$. The sum is

$$\nabla^2H_6=\tfrac25r^4-H_4+H_4-\tfrac25r^4=0 .$$

The average of a harmonic function over a sphere equals its value at the centre, which is zero for both polynomials. Hence $M=E_0$.

### Averaging over azimuth

Write $F_4=A_4K_4$ and $F_6=A_6K_6$. Averaging $F_l$ over rotations about $\mathbf a$ leaves a harmonic of the same degree $l$ that is symmetric about $\mathbf a$. The regular function with these properties is a multiple of the Legendre polynomial $P_l(\cos\theta)$. At $\theta=0$ the rotation changes nothing and $P_l(1)=1$, so

$$\langle F_l\rangle_\phi=F_l(\mathbf a)P_l(\cos\theta).\tag{3}$$

A finite ring suffices. $F_l$ contains azimuthal terms $e^{iq\phi}$ with $|q|\le l$, and their sum over $m$ equally spaced azimuths vanishes unless $m$ divides $q$. With $l\le6$, any $m>6$ leaves the $q=0$ term alone. The endpoint $\phi=2\pi$ must not be repeated.

### Averaging uniformly over polar angle

The Legendre generating function factorizes:

$$\sum_lP_l(\cos\theta)t^l=(1-te^{i\theta})^{-1/2}(1-te^{-i\theta})^{-1/2}.$$

Each factor has the binomial series $(1-s)^{-1/2}=\sum_jc_js^j$ with $c_j=\binom{2j}{j}/4^j$. Collecting the power $t^l$ gives

$$P_l(\cos\theta)=\sum_{j=0}^{l}c_jc_{l-j}\cos[(2j-l)\theta],\tag{4}$$

because the terms $j$ and $l-j$ combine into cosines. Over $0\le\theta\le\pi$, the average of $\cos q\theta$ is zero for every nonzero integer $q$. For even $l$ the term $j=l/2$ remains, and for odd $l$ none does:

$$p_l\equiv\frac1\pi\int_0^\pi P_l(\cos\theta)\,d\theta=\begin{cases}c_{l/2}^2,&l\text{ even}\\0,&l\text{ odd.}\end{cases}$$

With $c_2=6/16=3/8$ and $c_3=20/64=5/16$, this gives $p_4=9/64$ and $p_6=25/256$, and equation (1) follows.

These factors are positive, so each harmonic pushes the naive mean towards its own value at the pole. The bias can vanish: $K_4$ and $K_6$ have zero mean over all axes, so $U(\mathbf a)-E_0$ is either zero everywhere or takes both signs, and by continuity it then passes through zero. One agreeable axis therefore does not validate an unweighted grid.

### Why refinement does not help

Place $N$ rings at $\theta_i=(i+\tfrac12)h$, with $h=\pi/N$ and $i=0,\dots,N-1$. By (4), the even harmonics up to degree six contain cosines of $2k\theta$ with $k\le3$. For $0<k<N$ a geometric sum gives

$$\sum_{i=0}^{N-1}e^{2ik\theta_i}=e^{ikh}\,\frac{1-e^{2\pi ik}}{1-e^{2ikh}}=0$$

(in the exponents $i$ is the imaginary unit). The numerator vanishes and the denominator does not. For $N\ge4$ the discrete unweighted mean of this model therefore equals $U(\mathbf a)$ at every step size. A convergence study would show perfect stability at the wrong value.

## The repair: area weights

The band between $\theta_i^-$ and $\theta_i^+$ covers the fraction

$$\frac1{4\pi}\int_0^{2\pi}d\phi\int_{\theta_i^-}^{\theta_i^+}\sin\theta\,d\theta=\tfrac12(\cos\theta_i^--\cos\theta_i^+)$$

of the sphere, which is the weight in (2). The weights sum to one because neighbouring edges cancel and the outer edges leave $\tfrac12[1-(-1)]$. On the midpoint grid,

$$w_i=\tfrac12[\cos(\theta_i-\tfrac h2)-\cos(\theta_i+\tfrac h2)]=\sin\theta_i\,\sin\tfrac h2 .$$

Since $\sum_iw_i=1$, it follows that $\sin(h/2)=1/\sum_j\sin\theta_j$. Normalized sine weights and band weights are thus identical on this grid.

### The remaining error

Let $D(\theta)=\sum_lF_l(\mathbf a)P_l(\cos\theta)$ be the ring mean measured from $E_0$, and let $f=\tfrac12\sin\theta\,D$, whose integral over $\theta$ is zero. To leading order $w_i\simeq\tfrac h2\sin\theta_i$, so the error of the weighted mean is $h\sum_if(\theta_i)$. The relative correction to $w_i$ is of order $h^2$ and multiplies a sum that is itself of order $h^2$, so it enters at $h^4$.

A Taylor expansion about the centre of a cell gives

$$\int_{\rm cell}f\,d\theta=hf(\theta_i)+\frac{h^3}{24}f''(\theta_i)+\dots$$

Summing the cells, and replacing $h\sum f''$ by $\int f''d\theta$, yields

$$h\sum_if(\theta_i)=-\frac{h^2}{24}[f'(\pi)-f'(0)]+O(h^4).$$

Because $f'=\tfrac12(\cos\theta\,D+\sin\theta\,D')$, the end values are $f'(0)=\tfrac12D(0)$ and $f'(\pi)=-\tfrac12D(\pi)$. Even harmonics have $D(\pi)=D(0)=E(\mathbf a)-E_0$, so

$$\bar E-E_0=\frac{h^2}{24}[E(\mathbf a)-E_0]+O(h^4).\tag{5}$$

The weighted grid still feels the pole, but this influence disappears quadratically with the step. The expansion assumes a smooth ring mean. For a surface with jumps, which simulated thresholds can have, the weighted mean still converges to $M$, but irregularly and with errors well above (5).

### Grids that include the poles

A scan from $0$ to $\pi$ inclusive has $N+1$ polar angles $\theta_i=ih$. If the two end values are halved, the cosine sums vanish as before, since $\cos2k\theta$ equals one at both ends, and the sum of ring means is $NU$. The unweighted scan counts the ends fully, which adds $\tfrac12[E(\mathbf a)+E(-\mathbf a)]=E(\mathbf a)$:

$$U_{\rm poles}=\frac{NU+E(\mathbf a)}{N+1}=U+\frac{E(\mathbf a)-U}{N+1}.$$

This second error does fade with refinement, but towards $U$, not $E_0$.

The correct weight of each pole is its cap, $\tfrac12(1-\cos\tfrac h2)\simeq h^2/16$. The interior rings form a trapezoidal sum of $f$, whose error is $\tfrac{h^2}{12}[f'(\pi)-f'(0)]=-\tfrac{h^2}{12}D(0)$. The two caps add $+\tfrac{h^2}{8}D(0)$, and the total is again $\tfrac{h^2}{24}D(0)$. Sine weights normalized to unit sum would discard the poles and leave, at leading order, an error twice as large and of opposite sign. Left unnormalized as $\tfrac h2\sin\theta_i$, they also misweight $E_0$, and the error becomes $-\tfrac{h^2}{12}E(\mathbf a)$.

### Fewer directions for a smooth surface

With $\mu=\cos\theta$ the mean becomes $\tfrac12\int_{-1}^1\langle E\rangle_\phi\,d\mu$, and by (3) the integrand is a polynomial of degree six in $\mu$. Gauss–Legendre quadrature places $n$ nodes at the zeros of $P_n$. Divide a polynomial of degree at most $2n-1$ by $P_n$: the quotient has degree below $n$, so its product with $P_n$ integrates to zero and also vanishes at the nodes. The remainder has degree below $n$ and is integrated exactly by the interpolation weights. Four polar nodes therefore suffice here, and with eight azimuths 32 directions give the exact average about any axis (seven azimuths would also do). This exactness belongs to the polynomial model; a surface with cusps or higher harmonics needs more.

## The algorithm

1. Choose a polar axis, polar nodes and equally spaced azimuths without a repeated endpoint.
2. Find the threshold in each direction, by simulation or from a model.
3. Assign band weights (2), or half the Gauss–Legendre weights in $\cos\theta$, divided by the number of azimuths. Confirm that they sum to one.
4. Form the weighted mean.
5. Refine the grid, then repeat with a polar axis that is not equivalent to the first by crystal symmetry. The true mean does not depend on the axis, so a persistent change beyond the uncertainty of the thresholds exposes a fault. Agreement does not prove the weights right: in the example below, [112] and an axis about 12 degrees from [110] towards [001] give the same unweighted mean, 19.68 eV.

If recoils have a known directional density $\rho(\mathbf n)$, multiply each weight by $\rho$ and renormalize.

## A germanium-like example

Take $E_0=20$ eV, $A_4=20$ eV and $A_6=-100$ eV. Along [001], $K_4=0.4$ and $K_6=0.008658$, so the two parts are $8.000$ and $-0.866$ eV and the threshold is $27.13$ eV. Equation (1) gives the bias

$$0.140625(8.000)+0.097656(-0.866)=1.125-0.085=1.040\ \text{eV}.$$

The same calculation for three polar axes, with the surface held fixed, gives:

| Polar axis | $E(\mathbf a)$ (eV) | Naive mean (eV) | Bias (eV) |
|---|---:|---:|---:|
| [001] | 27.13 | 21.04 | +1.04 |
| [110] | 19.41 | 19.86 | −0.14 |
| [111] | 13.13 | 19.10 | −0.90 |

A rotation of the grid alone moves the supposed material constant by almost 2 eV. For [110] the two harmonics have opposite signs at the pole and partly cancel.

About [001], the unweighted midpoint mean is 21.04045 eV at steps of 20, 10, 5 and 2.5 degrees alike. The weighted means are 20.0397, 20.0093, 20.0023 and 20.0006 eV. Their errors fall by about four at each halving, as (5) requires. For the 10-degree step, (5) predicts an error of 0.0091 eV, against 0.0093 eV found. Including the poles at this step raises the unweighted mean to 21.36 eV, while band weights give 20.0088 eV.

The consequence for damage can be read from the Norgett–Robinson–Torrens estimate of the number of defect pairs, $N_{\rm d}=0.8\,T/(2E)$, where $T$ is the damage energy, well above threshold. For $T=1000$ eV,

$$\frac{0.8(1000)}{2(20)}=20.0,\qquad\frac{0.8(1000)}{2(21.04)}=19.0 .$$

The naive [001] average lowers the count by 4.9%, relative to the count with the correct mean.

## What the isotropic smooth model leaves out

**Recoil directions.** In an elastic collision with an atom at rest, let the ion have mass $m_1$ and speed $v$, and let the atom, of mass $m_2$, recoil with momentum $p$ at angle $\psi$ to the beam. Momentum conservation gives the ion's final momentum squared as $m_1^2v^2+p^2-2m_1vp\cos\psi$. Inserting this in the energy balance leaves

$$p\left(\frac1{m_1}+\frac1{m_2}\right)=2v\cos\psi .$$

The transferred energy $p^2/(2m_2)$ is therefore proportional to $\cos^2\psi$, and transfers far below the maximum send atoms nearly perpendicular to the beam. For a [001] beam and perpendicular recoils, (3) with $P_4(0)=3/8$ and $P_6(0)=-5/16$ gives

$$20+\tfrac38(8.000)-\tfrac5{16}(-0.866)=23.27\ \text{eV}.$$

This limiting case shifts the mean by 3.3 eV, more than the grid bias. The limit is approached slowly: by (3) the shift is $+2.6$ eV when the transfer is 2% of the maximum ($\cos^2\psi=0.02$) and $-1.9$ eV when it is 20%. The relation also fixes only the directions of primary recoils, not those of the secondary recoils in a cascade. Solid-angle weights correct the geometry of the grid; they do not make an anisotropic recoil distribution isotropic.

**Which mean enters the count.** If the defect formula is applied separately to each direction, it needs $\langle1/E\rangle$. The reciprocal mean threshold is 19.35 eV and the count becomes 20.7. To second order in the directional spread of 3.56 eV, the increase is $(3.56/20)^2\simeq3.2\%$, close to the full 3.3%. It is a different definition of the average, not a grid error.

**Finer structure and missing inversion.** An added degree-eight cubic harmonic of 2 eV at the [001] pole would bias the naive mean by a further 0.15 eV. A single diamond-lattice site also lacks inversion symmetry, so a term proportional to $xyz$ is allowed. With a coefficient of 10 eV it separates [111] from its opposite by 3.85 eV, yet biases neither full-sphere mean, because it is odd. A scan of one hemisphere about [111] would lose this protection: since $\int_0^1P_3\,d\mu=\tfrac58-\tfrac34=-\tfrac18$, even its weighted mean would shift by $-\tfrac18(3.85/2)\simeq-0.24$ eV.

**Temperature.** Adding a thermal velocity $\mathbf u$ to a recoil velocity $\mathbf V$ changes the energy by $m_2\mathbf V\cdot\mathbf u+\tfrac12m_2u^2$. Classically each component of $\mathbf u$ has variance $k_BT_{\rm s}/m_2$, where $T_{\rm s}$ is the sample temperature. To leading order the energy spread is $\sqrt{2Ek_BT_{\rm s}}$, the mean shift is $\tfrac32k_BT_{\rm s}$, and the deflection along each transverse axis is $\sqrt{k_BT_{\rm s}/(2E)}$. At 300 K and 20 eV these are 1.02 eV, 0.039 eV and 1.5 degrees. Thermal motion blurs an individual threshold far more than it shifts the mean recoil energy. Quantum motion is omitted; in a Debye model with a Debye temperature near 370 K it raises the velocity variance at 300 K by about 8%. Thermal displacements of the surrounding atoms, which also change a threshold, are omitted as well.

**Comparison with germanium.** A mean threshold of roughly some tens of eV is the appropriate scale for germanium, and 20 eV lies in that range. The anisotropy coefficients are round model values, neither fitted nor computed for the crystal, so the individual directional thresholds should not be used as germanium data. Of the effects estimated above, an anisotropic recoil distribution gives the largest shift of the mean: 16% of $E_0$ in the perpendicular limit for a [001] beam. Other beam directions give other shifts. The defect count also omits recombination and the collective disordering that heavy ions can produce in germanium, so it is not a prediction of the damage left after implantation or annealing. The numerical output below gives the remaining intermediate values.

## Computed values

```
Model: E0, A4, A6 = 20.0, 20.0, -100.0 eV
Uniform-angle factors p4, p6 = 0.140625, 0.097656
Solid-angle mean by quadrature = 20.0000 eV
Uniform-angle mean, [001] axis = 21.0404 eV
Random isotropic mean = 20.007 +/- 0.008 eV
Random uniform-theta mean = 21.038 +/- 0.009 eV
[001]: K4 = 0.400000, K6 = 0.008658, E = 27.134 eV
  degree-4, degree-6 parts = 8.0000, -0.8658 eV
  unweighted mean = 21.0404 eV, bias = 1.0404 eV (5.20 %)
[110]: K4 = -0.100000, K6 = -0.014069, E = 19.407 eV
  degree-4, degree-6 parts = -2.0000, 1.4069 eV
  unweighted mean = 19.8561 eV, bias = -0.1439 eV (-0.72 %)
[111]: K4 = -0.266667, K6 = 0.015392, E = 13.127 eV
  degree-4, degree-6 parts = -5.3333, -1.5392 eV
  unweighted mean = 19.0997 eV, bias = -0.9003 eV (-4.50 %)
Surface minimum, maximum = 13.128, 27.134 eV
Midpoint grids about [001], 24 azimuths:
  step 20.0 deg: unweighted 21.04045, weighted 20.03970 eV
  step 10.0 deg: unweighted 21.04045, weighted 20.00926 eV
  step 5.0 deg: unweighted 21.04045, weighted 20.00228 eV
  step 2.5 deg: unweighted 21.04045, weighted 20.00057 eV
Predicted weighted error, 10 deg step = 0.00906 eV
10 deg grid with poles, unweighted = 21.3612 eV
10 deg grid with poles, weighted = 20.00881 eV
Pole-cap weight, 10 deg grid = 0.001903
Gauss mean, 4 polar x 8 azimuth nodes = 20.000000 eV
Damage energy = 1000 eV
Defect pairs: correct mean 20.000, biased mean 19.011
Relative change of defect count = -4.94 %
Rms directional spread = 3.557 eV
Reciprocal mean threshold = 19.353 eV
Defect pairs, angle-resolved = 20.668
Mean for recoils perpendicular to [001] = 23.271 eV
Added degree-8 part: 2.0 eV at pole, bias 0.1495 eV
Odd term 10.0*xyz eV: [111] minus opposite = 3.849 eV
  its unweighted bias about [111] = 0.0000 eV
Thermal energy kT at 300 K = 0.02585 eV
Thermal recoil-energy spread = 1.017 eV
Thermal mean-energy shift = 0.0388 eV
Thermal deflection per transverse axis = 1.46 deg
```
